# Thickness Roughness and the Weakening of Symmetry Filtering in Tunnel Barriers

A crystalline tunnel barrier filters electrons by symmetry because states of different symmetry decay at different rates inside it. If the mean thickness of a rough barrier is inserted into the decay law, both currents come out too small, and the weaker one is underestimated by the larger factor. The predicted filtering ratio is then too high, and the shortfall of a real junction may be blamed on symmetry mixing when part of it is geometry. The cure is to average the transmission over thickness, not to evaluate it at the average thickness.

## Transmission at one thickness

The algebra is in atomic units, $\hbar=m_e=e=1$. Consider one symmetry channel at zero in-plane momentum, with wave number $k$ in both electrodes, amplitude decay constant $\kappa$ in the barrier, and equal masses throughout. The wave is

$$
\psi=\begin{cases}e^{ikx}+re^{-ikx}, & x<0\\ ae^{-\kappa x}+be^{\kappa(x-d)}, & 0<x<d\\ te^{ik(x-d)}, & x>d.\end{cases}\tag{1}
$$

Continuity of $\psi$ and $\psi'$ at $x=d$ gives $ae^{-\kappa d}+b=t$ and $-ae^{-\kappa d}+b=(ik/\kappa)t$. Half the difference and half the sum are

$$
ae^{-\kappa d}=\frac{\kappa-ik}{2\kappa}\,t,\qquad b=\frac{\kappa+ik}{2\kappa}\,t.\tag{2}
$$

At $x=0$ the conditions are $1+r=a+be^{-\kappa d}$ and $ik(1-r)=-\kappa a+\kappa be^{-\kappa d}$. Multiplying the first by $ik$ and adding the second removes $r$:

$$
2ik=-(\kappa-ik)a+(\kappa+ik)be^{-\kappa d}
=\frac{t}{2\kappa}\left[-(\kappa-ik)^2e^{\kappa d}+(\kappa+ik)^2e^{-\kappa d}\right].\tag{3}
$$

The two squared factors have equal modulus, $k^2+\kappa^2$, so the second term is smaller than the first by $e^{-2\kappa d}$. For $2\kappa d\gg1$ it may be dropped, and $T=|t|^2$ becomes

$$
T(d)=A\,e^{-2\kappa d},\qquad A=\frac{16k^2\kappa^2}{(k^2+\kappa^2)^2}.\tag{4}
$$

The factor 2 in the exponent appears because $\kappa$ describes the amplitude and $T$ is an intensity.

Let the slow and fast channels have constants $0<\kappa_s<\kappa_f$ and thickness-independent prefactors $A_s,A_f$. For a flat barrier of thickness $d_0$ the filtering ratio is

$$
R_{\rm flat}=\frac{T_s(d_0)}{T_f(d_0)}=\frac{A_s}{A_f}\,e^{2(\kappa_f-\kappa_s)d_0}.\tag{5}
$$

This is a ratio of channel transmissions. It is not a magnetoresistance, which also depends on the channels that each spin direction supplies in the electrodes.

## The Gaussian average

Suppose the thickness varies so slowly along the plane that each area conducts as a uniform barrier of its own thickness, in parallel with the others, and that roughness does not scatter one channel into the other. The mean transmission is then the average of (4) over the distribution of $d$. For a Gaussian of mean $d_0$ and standard deviation $\sigma$, with $y=d-d_0$,

$$
\langle T\rangle=A\,e^{-2\kappa d_0}\int_{-\infty}^{\infty}\frac{dy}{\sqrt{2\pi}\,\sigma}\,
\exp\!\left(-\frac{y^2}{2\sigma^2}-2\kappa y\right).\tag{6}
$$

Completing the square in the exponent gives

$$
-\frac{y^2+4\kappa\sigma^2y}{2\sigma^2}
=-\frac{(y+2\kappa\sigma^2)^2-4\kappa^2\sigma^4}{2\sigma^2}
=-\frac{(y+2\kappa\sigma^2)^2}{2\sigma^2}+2\kappa^2\sigma^2.\tag{7}
$$

The shifted Gaussian integrates to one, so for each channel $j=s,f$

$$
\boxed{\langle T_j\rangle=T_j(d_0)\,e^{2\kappa_j^2\sigma^2}}\tag{8}
$$

The positive sign has a simple origin. A thin spot gains more current than an equally probable thick spot loses, because the exponential is convex. Equation (7) also shows where the current flows: its distribution over thickness is a Gaussian of the same width centred at

$$
d_j^*=d_0-2\kappa_j\sigma^2.\tag{9}
$$

The fast channel relies on thinner places than the slow one.

Dividing the two averages in (8) gives

$$
\boxed{R=\frac{\langle T_s\rangle}{\langle T_f\rangle}=R_{\rm flat}\,e^{-2(\kappa_f^2-\kappa_s^2)\sigma^2}}\tag{10}
$$

At fixed mean thickness both channels transmit more, yet the filter is poorer. The weakening factor $W=R/R_{\rm flat}$ tends to one when $\sigma\to0$ or when $\kappa_s\to\kappa_f$. If $\kappa_s\ll\kappa_f$, nearly all the weakening comes from the enhanced fast channel.

Since $\kappa_f^2-\kappa_s^2=(\kappa_f-\kappa_s)(\kappa_f+\kappa_s)$, equations (5) and (10) combine to

$$
R=\frac{A_s}{A_f}\,e^{2(\kappa_f-\kappa_s)(d_0-\delta)},\qquad
\delta=(\kappa_f+\kappa_s)\sigma^2.\tag{11}
$$

For the ratio, roughness acts as a loss of thickness $\delta$. At fixed $\sigma$ the slope of $\ln R$ against $d_0$ remains $2(\kappa_f-\kappa_s)$, so a thickness series with constant roughness has the flat-barrier slope and a lowered intercept. If $\sigma$ grows with $d_0$, the slope falls too.

Increasing the mean thickness by $\delta$ at fixed $\sigma$ restores the original ratio, but costs current. Relative to the flat barrier of thickness $d_0$, the slow transmission is then $\exp[2\kappa_s^2\sigma^2-2\kappa_s\delta]=\exp(-2\kappa_s\kappa_f\sigma^2)$, which is below one.

Setting $W=1/2$ in (10) gives the roughness that halves the ratio:

$$
\sigma_{1/2}=\sqrt{\frac{\ln2}{2(\kappa_f^2-\kappa_s^2)}}.\tag{12}
$$

## Other thickness distributions

The direction of the effect does not depend on the Gaussian shape. Take any distribution with nonzero width, true mean $d_0$ and finite exponential averages, and define

$$
g(\kappa)=\ln\left\langle e^{-2\kappa(d-d_0)}\right\rangle .\tag{13}
$$

This is the logarithm of the enhancement. Let $\langle\cdot\rangle_\kappa$ denote an average with the original weight multiplied by $e^{-2\kappa d}$ and renormalized. Differentiating once, and then applying the quotient rule, gives

$$
g'=-2\langle d-d_0\rangle_\kappa,\qquad
g''=4\left[\langle d^2\rangle_\kappa-\langle d\rangle_\kappa^2\right]>0.\tag{14}
$$

Here $g(0)=0$, and $g'(0)=0$ because $d_0$ is the mean. A positive second derivative then makes $g'$ positive for every $\kappa>0$, so $g(\kappa_f)>g(\kappa_s)>0$. The weakening factor $W=e^{g(\kappa_s)-g(\kappa_f)}$ is therefore below one.

The amount does depend on shape. With $c_n$ the cumulants of the thickness, the expansion of (13) begins

$$
g(\kappa)=2\kappa^2\sigma^2-\tfrac43\kappa^3c_3+\tfrac23\kappa^4c_4-\cdots .\tag{15}
$$

A tail towards thick regions, $c_3>0$, lowers the enhancement at leading order. A tail towards thin regions raises it.

## Where the Gaussian formula fails

A Gaussian assigns some probability to negative thickness, where the exponential is largest. Suppose the distribution is cut at $d=0$ and renormalized, and let $d_0$ now denote the centre of the parent Gaussian. With $\Phi$ the standard normal distribution function, the shifted Gaussian of (7) has weight $\Phi[(d_0-2\kappa\sigma^2)/\sigma]$ on $d>0$, and the parent has weight $\Phi(d_0/\sigma)$. Hence

$$
\langle T\rangle_{\rm cut}=A\,e^{-2\kappa d_0+2\kappa^2\sigma^2}\,
\frac{\Phi(d_0/\sigma-2\kappa\sigma)}{\Phi(d_0/\sigma)}.\tag{16}
$$

Equation (8) is safe when $d_0/\sigma-2\kappa_f\sigma$ is well above one. It is not enough that $d_0$ is much larger than $\sigma$, since the current samples the shifted distribution.

There is also a bound. At every $d\ge0$, $T_s(d)\ge(A_s/A_f)T_f(d)$, and averaging preserves this inequality. Within the decay law (4), any distribution without negative thicknesses therefore has $R\ge A_s/A_f$. Equation (11) violates the bound when $\delta>d_0$. That apparent reversal of the filter is produced by negative thicknesses.

## A thin AlN barrier

Take a $c$-axis AlN barrier between equal metal electrodes, with rough values: gap $E_g=6.2$ eV, conduction mass $m=0.3$, Fermi level $\varphi=3.0$ eV below the conduction edge, $d_0=1.25$ nm and $\sigma=0.15$ nm. The slow channel has $s,p_z$ character and the fast one $p_x,p_y$ character.

The slow constant follows from a two-band model. With energy $\varepsilon$ measured from the conduction edge, the matrix

$$
H=\begin{pmatrix}0&Pk\\Pk&-E_g\end{pmatrix}
\quad\Rightarrow\quad \varepsilon(\varepsilon+E_g)=P^2k^2 .\tag{17}
$$

Near the edge $\varepsilon\approx P^2k^2/E_g$ must equal $k^2/2m$, so $P^2=E_g/2m$. In the gap, $\varepsilon=-\varphi$ and $k=i\kappa_s$, whence

$$
\kappa_s^2=2m\varphi\left(1-\frac{\varphi}{E_g}\right).\tag{18}
$$

After conversion from atomic units this gives $\kappa_s=3.492$ nm$^{-1}$. The fast constant is a chosen model value, $\kappa_f=5$ nm$^{-1}$, and both prefactors are set to one; they cancel in $W$.

The flat transmissions are $e^{-2(3.492)(1.25)}=1.62\times10^{-4}$ and $e^{-2(5)(1.25)}=3.73\times10^{-6}$, with ratio 43.4. The enhancements from (8) are

$$
e^{2(3.492)^2(0.15)^2}=1.73,\qquad e^{2(5)^2(0.15)^2}=3.08.\tag{19}
$$

Their quotient is $W=0.562$, and the ratio falls to 24.4. The current is centred at 1.09 nm in the slow channel and 1.03 nm in the fast one. The equivalent thickness loss is $\delta=(5+3.492)(0.15)^2=0.191$ nm, or 1.91 Å, and the halving roughness is $\sigma_{1/2}=0.164$ nm, or 1.64 Å. The negative-thickness weight in the fast channel is about $4\times10^{-12}$, so the cut is irrelevant here.

## Corrections within separate channels

In what follows the mean thickness and $\sigma$ are held fixed, and one correction or group of corrections is restored at a time.

Solving the matching conditions without dropping the small term in (3), for an electrode wave number of 10 nm$^{-1}$, leaves $W=0.562$.

AlN changes thickness in steps, here $h=0.25$ nm. Let the thickness be $d_0$ or $d_0\pm h$, with probability $p$ for each side value. Equal variance requires $2ph^2=\sigma^2$, so $p=0.18$, and $W$ becomes 0.598. The enhancement is now $1+2p[\cosh(2\kappa h)-1]$, which is 1.70 for the slow channel and 2.85 for the fast one, against 1.73 and 3.08 in (19). At this $\sigma$ the fast channel loses more of its enhancement, so the ratio is weakened less. The cause is the missing tail, not the steps themselves. If all whole-step thicknesses are allowed, with Gaussian weights and the same variance, only about 0.3% of the area is two steps too thin, yet $W$ returns to 0.554. The steps themselves matter for smaller roughness, and the direction depends on where the mean lies between them. At $\sigma=0.10$ nm both stepped distributions, whose mean is a whole step, give $W=0.72$ and the continuous Gaussian 0.77. A barrier with only two thicknesses one step apart has the same $\sigma$ when they share the area 1:4. It gives 0.70 if the thinner part is the smaller one and 0.88 if it is the larger. A gamma distribution of the same mean and variance has a tail towards thick regions and gives 0.607.

In-plane momentum $k_\parallel$ raises the decay constant to $q=\sqrt{\kappa^2+k_\parallel^2}$ if the dispersion is isotropic. Since $k_\parallel dk_\parallel=q\,dq$, the transmission summed over momentum, per unit area, is

$$
\int\frac{d^2k_\parallel}{(2\pi)^2}e^{-2qd}
=\frac1{2\pi}\int_\kappa^\infty q\,e^{-2qd}dq
=\frac{e^{-2\kappa d}}{2\pi}\left(\frac{\kappa}{2d}+\frac1{4d^2}\right).\tag{20}
$$

The extra factor favours thin regions, where by (9) the fast channel is centred, and $W$ drops to 0.525. The inverse root-mean-square $k_\parallel$ of the slow channel, weighted by its transmission, is 0.54 nm. Terraces must be many times wider than this length for the parallel-area picture to hold, because the edge correction falls off only as the inverse width. For normal incidence on equal-area terraces one step apart, the two-dimensional wave problem gives $W\approx0.69$, 0.72 and 0.73 at widths of 2.2, 4.3 and 8.1 nm, against 0.745 for parallel areas. The slow enhancement is then about 1.0, 1.2 and 1.3 instead of 1.4.

A polar barrier also carries an internal field. Let $P_0$ be its polarization, $\lambda$ the screening length of each metal, $\epsilon_r$ the relative permittivity of the barrier, and $V$ the potential drop across it. In SI units the displacement is $D=P_0-\epsilon_0\epsilon_rV/d$. Short-circuiting requires the two metal drops $\lambda D/\epsilon_0$ to balance $V$, so

$$
V=\frac{2\lambda P_0}{\epsilon_0}\,\frac{d}{d+2\lambda\epsilon_r}.\tag{21}
$$

Rough inputs of $8\ \mu$C/cm$^2$, $\lambda=0.05$ nm and $\epsilon_r=9$ give 0.525 V. Add a bias of 0.1 V in the same direction and let all of it fall across the barrier, which overstates the field slightly because the metals take a share. The field is then $0.625/1.25$ V/nm, or 5.0 MV/cm. At $d_0-3\sigma$ it is 6.6 MV/cm, below a rough breakdown field of 10 MV/cm but not by a wide margin. The polarization used is the value referred to the zincblende structure. The charge actually bound at a metal interface depends on the termination and can be larger; at $30\ \mu$C/cm$^2$ equation (21) already gives about 16 MV/cm, beyond breakdown.

With this field, the bias and a temperature of 300 K included, $W$ remains 0.562. In this estimate $\kappa$ is averaged across the tilted barrier, and $\kappa_f$ varies as the square root of the energy above the valence edge. For equal metals the tilt is antisymmetric about the barrier centre, so its first-order effect on the averaged $\kappa$ cancels. This relies on the symmetry: if the band edge were pinned at one interface and the whole drop appeared at the other, as for very unequal screening, $W$ would be about 0.48 or 0.64, depending on the direction. The thermionic factor $e^{-\varphi/k_BT}$ is about $4\times10^{-51}$ and plays no part.

## Leakage between symmetries

The larger limitation is that the slow and fast channels generally mix once $k_\parallel\neq0$ or spin-orbit coupling is present. Let a small fraction $\eta\ll1$ of the slow transmission leak into the current counted as fast, and neglect the equally small relative loss from the slow current. The ratio for the whole junction is then

$$
R_{\rm tot}=\frac{\langle T_s\rangle}{\langle T_f\rangle+\eta\langle T_s\rangle}
=\frac{1}{1/R+\eta}.\tag{22}
$$

However small $\langle T_f\rangle$ becomes, $R_{\rm tot}$ stays below $1/\eta$. The weakening of the total ratio, with $\eta$ held fixed, is $(1/R_{\rm flat}+\eta)/(1/R+\eta)$, which tends to one when $\eta R\gg1$. Leakage can therefore hide much of the effect of roughness. It does not hide all of it if $\eta$ depends on thickness: a leak caused by in-plane momentum is larger in thin places, where the transmission falls off more slowly with $k_\parallel$.

A low value is $\eta\sim\langle k_\parallel^2\rangle/(2\pi/a)^2$ with in-plane lattice constant $a=0.31$ nm, which gives 0.008. The mixing can be much stronger. If the coupling in (17) is extended to all three $p$ orbitals, the in-plane $p$ amplitude of the slow state is $k_\parallel/q$ times its $p_z$ amplitude, with $q=\sqrt{\kappa_s^2+k_\parallel^2}$. The natural scale is then $\kappa_s$, not $2\pi/a$, and $\eta$ may reach about 0.1, depending on how the electrodes accept each orbital. For spin-orbit coupling, first-order perturbation theory mixes $p_z$ with $p_x,p_y$ through a matrix element $\sqrt2\Delta/3$, where $\Delta$ is the spin-orbit splitting. Dividing by the 3.2 eV distance to the valence edge and squaring gives about $9\times10^{-6}$ for $\Delta=0.02$ eV. At the imaginary wave number of the slow state the $p_x,p_y$ band lies closer, at $3.2\,(1-\kappa_s^2/\kappa_f^2)=1.6$ eV, which raises the estimate to about $3\times10^{-5}$. Either value is negligible beside the first estimate.

With the low value $\eta=0.008$ the total ratio falls from about 32 to 20, a factor 0.64. For a faster channel, $\kappa_f=7$ nm$^{-1}$, the pure ratio drops from about 6400 to 1200, a factor 0.19, whereas the total ratio only drops from about 116 to 108, a factor 0.93. With $\eta=0.1$ the two total factors would be 0.87 and 0.99. All these total factors hold $\eta$ fixed. Because thin places raise a leak caused by in-plane momentum, roughness lowers the total ratio further than they show. If the low estimate is evaluated at each thickness and averaged with the slow current, the factors 0.64 and 0.93 become 0.61 and 0.76 to 0.78, the lower value when the weight is the momentum-summed current (20).

This comparison matters for real AlN. The gap, mass, thickness and step height are in its range, but $\kappa_f=5$ nm$^{-1}$ is probably too small, because the $p_x,p_y$ valence band is heavy along the $c$ axis. A real epitaxial barrier may therefore lie nearer the second case or beyond it, where a strong weakening of the pure channels is largely masked by leakage. For so fast a channel the result also depends strongly on rare thin places: at $\kappa_f=7$ nm$^{-1}$ the three-thickness distribution used above, which has no place more than one step too thin, gives $W=0.26$ instead of 0.19. The leak estimate is uncertain enough that the total ratios indicate a regime and are not predictions for a device. In a barrier without crystalline order the channel labels themselves lose their meaning. If $\eta R$ is small, making an epitaxial barrier smoother is thus a useful aim. The Gaussian $\sigma_{1/2}$ then indicates only the scale of roughness that matters, because the value that halves the ratio also depends on the atomic steps and on the tails of the thickness distribution. If $\eta R$ is large, leakage should be reduced first. The main values are collected in the numerical output.

## Computed values

```
Gap 6.2 eV, mass 0.3 m_e, Fermi depth 3.0 eV
Mean thickness d0 = 1.25 nm, roughness sigma = 0.15 nm
Slow decay constant = 3.492 1/nm
Fast decay constant (chosen) = 5.000 1/nm
Flat transmission: slow 1.618e-04, fast 3.727e-06
Rough transmission: slow 2.800e-04, fast 1.148e-05
Enhancement: slow 1.731, fast 3.080
Current-centred thickness, slow = 1.093 nm
Current-centred thickness, fast = 1.025 nm
Filtering ratio: flat 43.41, rough 24.39
Weakening factor = 0.5619
Equivalent thickness loss = 0.1911 nm = 1.911 angstrom
Sigma halving ratio = 0.1645 nm = 1.645 angstrom
Weakening at sigma 0.05 nm = 0.9380
Weakening at sigma 0.10 nm = 0.7740
Weakening at sigma 0.20 nm = 0.3589
Fast-channel weight at negative thickness = 4.1e-12
Weakening factor with one neglected effect restored:
  wave matching, electrode k 10.0 1/nm: 0.5621
  atomic steps of 0.25 nm: 0.5980
  step probability, each side: 0.180
  skewed (gamma) thickness: 0.6069
  in-plane momentum: 0.5250
  300 K, 0.1 V and polarization: 0.5620
Polarization input = 8.0 uC/cm2
Metal screening length = 0.05 nm, permittivity 9.0
Polarization voltage drop at d0 = 0.525 V
Field at d0 = 5.00 MV/cm
Field at d0 - 3 sigma = 6.56 MV/cm
Rough breakdown field (input) = 10 MV/cm
Thermionic factor = 4.0e-51
Lateral tunnelling length = 0.537 nm
In-plane lattice constant (input) = 0.31 nm
Spin-orbit splitting (input) = 0.02 eV
Leak estimate, in-plane momentum = 8.4e-03
Leak estimate, spin-orbit = 8.7e-06
Fast decay 5.0 1/nm:
  pure ratio: flat 43.4, rough 24.4
  pure weakening = 0.562
  leaky ratio: flat 31.8, rough 20.2
  leaky weakening = 0.637
Fast decay 7.0 1/nm:
  pure ratio: flat 6442.7, rough 1229.5
  pure weakening = 0.191
  leaky ratio: flat 116.3, rough 108.0
  leaky weakening = 0.929
```
